**H⁻ resonances below n = 2: dipole law against close coupling**

For total L = 0, an electron far from H(n = 2), in the attractive one of the two decoupled 2s-2p channels, moves in the potential a/(2r²) with a = 1 − √37, where r is its distance from the nucleus. The predicted limit for the ratio of successive distances from threshold is exp(2π/α) = 17.43, with α² = √37 − 5/4. The program builds the dipole matrix from radial and angular integrals and asserts its eigenvalues. It then computes H⁻ in 1s-2s-2p close coupling with full electron repulsion, exchange and complex scaling, without using the dipole formula. It asserts that the last singlet and triplet ratios, and the last singlet width ratio, agree with the prediction within 1 to 3 percent; the output shows depth ratios of 17.437 and 17.441. A hard-wall model tests the phase formula for the second to fourth levels. The same model asserts that the number of levels grows with the box when 2s and 2p are degenerate, and stays the same in the two boxes, at four in the output, when the p level is raised by a fine-structure-sized splitting.

## Program and output

```python
"""
Result under test: an electron far outside H(n=2), total L = 0, in the
attractive one of the two decoupled 2s-2p channels, feels a/(2 r^2)
with a = 1 - sqrt(37); the resonances below n = 2 then approach the ratio
exp(2 pi/alpha), alpha^2 = sqrt(37) - 5/4, in their distance from threshold.
Symbols (Hartree atomic units): r distance of the outer electron, A matrix of
1/(2 r^2) coefficients in the (2s, 2p) channels, z = E - E(n=2) complex resonance
energy from threshold, width = -2 Im z, theta complex-scaling angle,
sigma = +1 singlet, -1 triplet.
Independent road: 1s-2s-2p close coupling of H- with the full 1/r12 and
exchange, on a finite-element grid, with complex-scaled coordinates.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import legendre as leg
from scipy.special import loggamma
from scipy.constants import physical_constants, fine_structure

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def element_grid(edges, degree=10):
    """Nodes, weights and matrix of int f_i' f_j' dr; functions vanish at both ends."""
    coef = np.zeros(degree + 1)
    coef[degree] = 1.0
    x = np.concatenate(([-1.0], np.sort(leg.legroots(leg.legder(coef)).real), [1.0]))
    p = leg.legval(x, coef)
    w = 2.0 / (degree * (degree + 1) * p**2)
    gap = x[:, None] - x[None, :]
    np.fill_diagonal(gap, 1.0)
    deriv = p[:, None] / (p[None, :] * gap)
    np.fill_diagonal(deriv, 0.0)
    deriv[0, 0] = -degree * (degree + 1) / 4
    deriv[-1, -1] = degree * (degree + 1) / 4
    stiff = deriv.T @ (w[:, None] * deriv)
    size = degree * (len(edges) - 1) + 1
    r, weight, kin = np.zeros(size), np.zeros(size), np.zeros((size, size))
    for e in range(len(edges) - 1):
        length = edges[e + 1] - edges[e]
        part = slice(e * degree, e * degree + degree + 1)
        r[part] = edges[e] + length * (x + 1) / 2
        weight[part] += w * length / 2
        kin[part, part] += stiff * 2 / length
    kin /= np.sqrt(np.outer(weight, weight))
    return r[1:-1], weight[1:-1], kin[1:-1, 1:-1]


def multipole_kernel(k, r, weight, kin, r_max):
    """Grid matrix of r_<^k / r_>^(k+1), from the radial Poisson equation."""
    operator = kin + np.diag(k * (k + 1) / r**2)
    scale = 1 / np.sqrt(np.diag(operator))
    inverse = np.linalg.inv(operator * np.outer(scale, scale)) * np.outer(scale, scale)
    inverse = (inverse + inverse.T) / 2
    root = r * np.sqrt(weight)
    return (2 * k + 1) * inverse / np.outer(root, root) + np.outer(r**k, r**k) / r_max**(2 * k + 1)


def angular(l1, k, l2):
    """Matrix element of P_k(cos theta12) between L = 0 pair functions."""
    x, w = leg.leggauss(12)
    values = [leg.legval(x, np.eye(6)[n]) for n in (l1, k, l2)]
    return np.sqrt((2 * l1 + 1) * (2 * l2 + 1)) * np.sum(w * values[0] * values[1] * values[2]) / 2


# ---- dipole matrix from its definition ---------------------------------
t = sp.symbols("t", positive=True)
u_2s = t * (1 - t / 2) * sp.exp(-t / 2) / sp.sqrt(2)
u_2p = t**2 * sp.exp(-t / 2) / (2 * sp.sqrt(6))
assert sp.integrate(sp.expand(u_2s**2), (t, 0, sp.oo)) == 1
assert sp.integrate(sp.expand(u_2p**2), (t, 0, sp.oo)) == 1
radial_dipole = abs(float(sp.integrate(sp.expand(u_2s * t * u_2p), (t, 0, sp.oo))))
angular_dipole = angular(0, 1, 1)
coupling = radial_dipole * angular_dipole
A = np.array([[0.0, 2 * coupling], [2 * coupling, 2.0]])
a_values, a_vectors = np.linalg.eigh(A)
assert abs(radial_dipole - 3 * np.sqrt(3)) < 1e-12
assert np.allclose(a_values, [1 - np.sqrt(37), 1 + np.sqrt(37)], atol=1e-10)
alpha = np.sqrt(np.sqrt(37) - 1.25)
ratio = np.exp(2 * np.pi / alpha)
print(f"|<2s|r|2p>| = {radial_dipole:.5f} bohr")
print(f"angular factor = {angular_dipole:.5f}")
print(f"coupling times r^2 = {coupling:.5f} a.u.")
print(f"eigenvalues of A = {a_values[0]:.5f}, {a_values[1]:.5f}")
print(f"attractive channel: 2s weight {a_vectors[0, 0]**2:.4f}, 2p weight {a_vectors[1, 0]**2:.4f}")
print(f"alpha = {alpha:.5f}")
print(f"predicted energy ratio = {ratio:.4f}")
print(f"predicted length ratio = {np.sqrt(ratio):.4f}")

# ---- grid and electron repulsion for H- --------------------------------
edges = [0, 1, 3, 6, 10, 15, 21, 28, 36, 46, 58, 74, 96, 130, 190, 300,
         500, 900, 1700, 3300, 6500, 13000]
r, weight, kin = element_grid(edges)
kernels = [multipole_kernel(k, r, weight, kin, edges[-1]) for k in range(3)]


def atom_hamiltonian(l, theta):
    s = np.exp(-1j * theta)
    return s**2 * (kin / 2 + np.diag(l * (l + 1) / (2 * r**2))) - s * np.diag(1 / r)


def atom_state(h, guess):
    values, vectors = np.linalg.eig(h)
    i = np.argmin(abs(values - guess))
    v = vectors[:, i]
    return values[i], v / np.sqrt(v @ v)


# Static potentials of the unscaled atom, to see the tail emerge
e1, g1s = np.linalg.eigh(atom_hamiltonian(0, 0.0).real)
e2, g2p = np.linalg.eigh(atom_hamiltonian(1, 0.0).real)
o1s, o2s, o2p = g1s[:, 0], g1s[:, 1], g2p[:, 0]
assert abs((o1s**2) @ kernels[0] @ (o1s**2) - 5 / 8) < 1e-7
assert abs(e1[1] + 0.125) < 1e-9 and abs(e2[0] + 0.125) < 1e-9
v_sp = abs(angular_dipole * kernels[1] @ (o2s * o2p))
v_ss = kernels[0] @ o2s**2 - 1 / r
v_pp = kernels[0] @ o2p**2 - 1 / r + angular(1, 2, 1) * kernels[2] @ o2p**2
print("Full static potentials of H(n=2), in a.u.:")
for distance in (10, 20, 50):
    i = np.argmin(abs(r - distance))
    print(f" r = {r[i]:.2f} bohr: r^2|V_sp| = {r[i]**2 * v_sp[i]:.4f}, "
          f"r^2|V_ss| = {r[i]**2 * abs(v_ss[i]):.1e}, r^3 V_pp = {r[i]**3 * v_pp[i]:.3f}")
assert abs(r[i]**2 * v_sp[i] - 3) < 1e-4
assert abs(r[i]**3 * v_pp[i] - 12) < 1e-2
assert r[i]**2 * abs(v_ss[i]) < 1e-5


def orthogonal_frame(states):
    """Complex orthogonal matrix whose first columns are the given states, up to sign."""
    q = np.eye(len(r), dtype=complex)
    for k, state in enumerate(states):
        y = q.T @ state
        if y[k].real > 0:
            y = -y
        y[k] -= 1
        q = q - 2 * np.outer(q @ y, y) / (y @ y)
    return q


def resonances(sigma, theta, count):
    """Lowest resonances of H- below n = 2, measured from that threshold."""
    h = [atom_hamiltonian(l, theta) for l in (0, 1)]
    e_1s, c_1s = atom_state(h[0], -0.5)
    e_2s, c_2s = atom_state(h[0], -0.125)
    e_2p, c_2p = atom_state(h[1], -0.125)
    assert abs(e_2s - e_2p) < 2e-9
    frames = [orthogonal_frame([c_1s, c_2s]), orthogonal_frame([c_2p])]
    # (angular momentum, column of the target state, energy, omitted columns)
    channels = [(0, 0, e_1s, []), (0, 1, e_2s, [0]), (1, 0, e_2p, [])]
    keep, norms = [], []
    for l, column, energy, omitted in channels:
        drop = omitted + ([column] if sigma < 0 else [])
        columns = np.array([n for n in range(len(r)) if n not in drop])
        keep.append(columns)
        norms.append(np.where(columns == column, np.sqrt(0.5), 1.0))
    rows = []
    for i, (l1, c1, energy, _) in enumerate(channels):
        row = []
        for j, (l2, c2, _, _) in enumerate(channels):
            q1, q2 = frames[l1], frames[l2]
            t1, t2 = q1[:, c1], q2[:, c2]
            inner = np.zeros((len(r), len(r)), dtype=complex)
            for k in range(abs(l1 - l2), l1 + l2 + 1, 2):
                inner += angular(l1, k, l2) * (np.diag(kernels[k] @ (t1 * t2))
                                               + sigma * t2[:, None] * kernels[k] * t1[None, :])
            block = np.exp(-1j * theta) * (q1.T @ inner @ q2)
            block = block[np.ix_(keep[i], keep[j])] * np.outer(norms[i], norms[j])
            if i == j:
                one_body = q1.T @ h[l1] @ q1 + energy * np.eye(len(r))
                block = block + one_body[np.ix_(keep[i], keep[i])]
            row.append(block)
        rows.append(row)
    z = np.linalg.eigvals(np.block(rows)) - e_2s
    z = z[(z.real < -1e-6) & (z.real > -0.04) & (abs(z.imag) < 0.2 * abs(z.real))]
    z = z[np.argsort(z.real)]
    assert len(z) >= count
    return z[:count]


singlet = resonances(+1, 0.30, 4)
singlet_check = resonances(+1, 0.36, 4)
triplet = resonances(-1, 0.30, 3)
angle_change = np.max(abs(singlet_check / singlet - 1))
assert angle_change < 2e-3
for name, z in (("singlet", singlet), ("triplet", triplet)):
    print(f"H- {name} L=0 resonances, 1s-2s-2p close coupling:")
    for m, value in enumerate(z, 1):
        print(f" {m}: depth {-value.real:.4e} hartree, width {-2 * value.imag:.3e} hartree")
    for m in range(len(z) - 1):
        print(f" {m + 1}/{m + 2}: depth ratio {z[m].real / z[m + 1].real:.3f}, "
              f"width ratio {z[m].imag / z[m + 1].imag:.3f}")
print(f"largest relative change with scaling angle = {angle_change:.1e}")
print(f"first singlet: {(0.375 + singlet[0].real) * HARTREE_EV:.3f} eV above H(1s), "
      f"width {-2 * singlet[0].imag * HARTREE_EV:.4f} eV")
assert np.all(singlet.imag < 0) and np.all(triplet.imag < 0)
assert abs(singlet[2] / singlet[3] / ratio - 1) < 0.01
assert abs(triplet[1] / triplet[2] / ratio - 1) < 0.02
assert abs(singlet[2].imag / singlet[3].imag / ratio - 1) < 0.03
assert abs(singlet[2] / singlet[3] / ratio - 1) < abs(singlet[0] / singlet[1] / ratio - 1)

# ---- pure dipole tail outside a hard wall, and lifted degeneracy --------
wall = 10.0
splitting = fine_structure**2 / 32


def wall_levels(doublings, delta):
    rr, _, kk = element_grid(wall * 2.0**np.arange(doublings + 1))
    matrix = np.kron(np.eye(2), kk / 2) + np.kron(A, np.diag(1 / (2 * rr**2)))
    matrix += np.kron(np.diag([0.0, delta]), np.eye(len(rr)))
    values = np.linalg.eigvalsh(matrix)
    return values[values < 0]


small, large = 13, 15
free_small, free_large = wall_levels(small, 0.0), wall_levels(large, 0.0)
split_small, split_large = wall_levels(small, splitting), wall_levels(large, splitting)
gamma_phase = loggamma(1 + 1j * alpha).imag
print(f"Hard wall at {wall:.0f} bohr, arg Gamma(1+i alpha) = {gamma_phase:.5f} rad:")
for m in range(1, 5):
    formula = -2 / wall**2 * np.exp(2 * (gamma_phase - m * np.pi) / alpha)
    print(f" {m}: grid {free_small[m - 1]:.5e}, phase formula {formula:.5e} hartree")
    if m > 1:
        assert abs(free_small[m - 1] / formula - 1) < (0.01 if m == 2 else 0.001)
print(f"p-level splitting = {splitting:.4e} hartree")
print(f"radius where 3/r^2 equals it = {np.sqrt(coupling / splitting):.0f} bohr")
print(f"box radii = {wall * 2**small:.0f} and {wall * 2**large:.0f} bohr")
print(f"levels, degenerate: {len(free_small)} and {len(free_large)}")
print(f"levels, split: {len(split_small)} and {len(split_large)}")
assert len(free_large) > len(free_small)
assert len(split_large) == len(split_small) < len(free_small)

print("ALL CHECKS PASSED")
```

Output:

```
|<2s|r|2p>| = 5.19615 bohr
angular factor = 0.57735
coupling times r^2 = 3.00000 a.u.
eigenvalues of A = -5.08276, 7.08276
attractive channel: 2s weight 0.5822, 2p weight 0.4178
alpha = 2.19835
predicted energy ratio = 17.4289
predicted length ratio = 4.1748
Full static potentials of H(n=2), in a.u.:
 r = 10.00 bohr: r^2|V_sp| = 2.9122, r^2|V_ss| = 7.2e-02, r^3 V_pp = 10.929
 r = 19.70 bohr: r^2|V_sp| = 2.9999, r^2|V_ss| = 5.9e-05, r^3 V_pp = 11.999
 r = 50.23 bohr: r^2|V_sp| = 3.0000, r^2|V_ss| = 2.6e-11, r^3 V_pp = 12.000
H- singlet L=0 resonances, 1s-2s-2p close coupling:
 1: depth 2.3181e-02 hartree, width 2.005e-03 hartree
 2: depth 9.3586e-04 hartree, width 8.808e-05 hartree
 3: depth 5.3238e-05 hartree, width 5.073e-06 hartree
 4: depth 3.0532e-06 hartree, width 2.911e-07 hartree
 1/2: depth ratio 24.770, width ratio 22.757
 2/3: depth ratio 17.579, width ratio 17.364
 3/4: depth ratio 17.437, width ratio 17.424
H- triplet L=0 resonances, 1s-2s-2p close coupling:
 1: depth 1.9495e-03 hartree, width 6.819e-07 hartree
 2: depth 1.1042e-04 hartree, width 4.102e-08 hartree
 3: depth 6.3310e-06 hartree, width 2.360e-09 hartree
 1/2: depth ratio 17.656, width ratio 16.626
 2/3: depth ratio 17.441, width ratio 17.382
largest relative change with scaling angle = 6.7e-10
first singlet: 9.573 eV above H(1s), width 0.0545 eV
Hard wall at 10 bohr, arg Gamma(1+i alpha) = 0.28052 rad:
 1: grid -1.52024e-03, phase formula -1.48114e-03 hartree
 2: grid -8.51057e-05, phase formula -8.49816e-05 hartree
 3: grid -4.87630e-06, phase formula -4.87589e-06 hartree
 4: grid -2.79760e-07, phase formula -2.79759e-07 hartree
p-level splitting = 1.6641e-06 hartree
radius where 3/r^2 equals it = 1343 bohr
box radii = 81920 and 327680 bohr
levels, degenerate: 6 and 7
levels, split: 4 and 4
ALL CHECKS PASSED
```
